THERMAL AVERAGES WITH THE CHEMICAL POTENTIAL AT A VAN HOVE SINGULARITY

QUESTION

Independent electrons have a density of states g(E) that diverges at E = 0. Two forms are considered:

    logarithmic:  g(E) = g₀ ln(W/|E|)
    power law:    g(E) = C₊ E^(−ν) for E > 0,  g(E) = C₋ |E|^(−ν) for E < 0,
                  with 0 < ν < 1 and C₊, C₋ > 0

(a) Find ∂n/∂μ at fixed temperature when μ = 0, for both forms.
(b) For the power law at fixed n, find how μ and the heat capacity depend on T.
(c) Find the heat capacity at fixed n for the logarithmic form.
(d) Apply the results to the half-filled square lattice with nearest-neighbour hopping.

CONVENTIONS AND PREMISES

g(E) counts states per site and per unit energy, both spin directions included. n is the number of electrons per site, k is the Boltzmann constant, and γ is Euler's constant. The levels do not depend on temperature or filling. The occupation is

    f(E) = 1/(e^((E−μ)/kT) + 1).

In parts (a) to (c) the stated forms of g are used at all energies. Filled states then reach down without limit, so electrons are counted from the state with T = 0 and μ = 0, whose density is n₀:

    n − n₀ = ∫ g(E) [f(E) − θ(−E)] dE,                                  (1)

where θ is the unit step. Part (d) proves that the logarithmic results give the low-temperature limit for a band of finite width.

PART (a). RESPONSE OF THE DENSITY AT μ = 0

Step 1. Reduction to a moment.
In (1) μ enters through f, and ∂f/∂μ = −∂f/∂E. Hence

    ∂n/∂μ = ∫ g(E) (−∂f/∂E) dE.                                         (2)

Set μ = 0 and E = kT x. Then (−∂f/∂E) dE = w(x) dx with

    w(x) = e^x/(e^x + 1)² = 1/(4 cosh²(x/2)).

This weight is even in x, and its integral over all x is 1. Both forms of g therefore require the half-line moment

    M(s) = ∫₀^∞ x^s w(x) dx,  s > −1.

Step 2. The moment for s > 0.
Since w(x) = −d/dx [1/(e^x + 1)], integration by parts gives

    M(s) = s ∫₀^∞ x^(s−1)/(e^x + 1) dx.

The boundary term vanishes at x = 0 because s > 0, and at infinity because of the exponential. For x > 0 expand

    1/(e^x + 1) = Σ (−1)^(m−1) e^(−mx),  m = 1, 2, 3, ...

The terms alternate in sign and decrease in size, so each partial sum lies between 0 and e^(−x). Dominated convergence then allows integration term by term. Each term gives Γ(s)/m^s, and so

    ∫₀^∞ x^(s−1)/(e^x + 1) dx = Γ(s) η(s),  η(s) = Σ (−1)^(m−1)/m^s.    (3)

With sΓ(s) = Γ(1+s),

    M(s) = Γ(1+s) η(s).                                                 (4)

Step 3. Extension to −1 < s ≤ 0.
The integral M(s) is analytic for Re s > −1, because w is finite at x = 0 and decays exponentially. The Dirichlet function η continues to the whole complex plane through

    η(s) = (1 − 2^(1−s)) ζ(s),                                          (5)

where ζ is the Riemann function. Γ(1+s) is analytic for Re s > −1. Both sides of (4) are thus analytic in this half-plane and agree for s > 0, so they agree throughout it. As a check, s = 0 gives M(0) = η(0) = 1/2, half of the normalised weight.

Step 4. Power law.
Insert g into (2). The positive half-line contributes C₊ (kT)^(−ν) M(−ν), and the negative one C₋ (kT)^(−ν) M(−ν). Therefore

    ∂n/∂μ = (C₊ + C₋) Γ(1−ν) η(−ν) (kT)^(−ν)  at μ = 0.                 (6)

Step 5. Logarithm.
Write ln(W/|E|) = ln(W/kT) − ln|x|. Equation (2) becomes

    ∂n/∂μ = g₀ [ln(W/kT) − 2M′(0)],

because the derivative of x^s with respect to s at s = 0 is ln x. From (4),

    M′(0) = Γ′(1) η(0) + η′(0) = −γ/2 + η′(0).

Differentiating (5) gives

    η′(s) = 2^(1−s) ln 2 · ζ(s) + (1 − 2^(1−s)) ζ′(s).

With the standard values ζ(0) = −1/2 and ζ′(0) = −(1/2) ln(2π),

    η′(0) = −ln 2 + (1/2) ln(2π) = (1/2) ln(π/2).

Thus 2M′(0) = ln(π/2) − γ, and

    ∂n/∂μ = g₀ ln(2e^γ W/(πkT)) = g₀ ln(1.13 W/kT)  at μ = 0.        (7)

The thermal average equals the density of states at the distance |E| = πkT/(2e^γ) = 0.882 kT from the singularity. Halving T adds g₀ ln 2 to the response.

PART (b). POWER LAW AT FIXED DENSITY

Step 6. Condition on μ.
Let n = n₀ be held fixed, and write μ = λkT. Define

    P(λ) = ∫₀^∞ x^(−ν)/(e^(x−λ) + 1) dx.

The electrons at E > 0 number C₊ (kT)^(1−ν) P(λ). At E = −kT x the probability of an empty state is

    1 − f = 1/(e^(x+λ) + 1),

so the holes at E < 0 number C₋ (kT)^(1−ν) P(−λ). Equation (1) becomes

    n − n₀ = (kT)^(1−ν) [C₊ P(λ) − C₋ P(−λ)].                           (8)

Fixed density requires

    C₊ P(λ) = C₋ P(−λ).                                                 (9)

Temperature has dropped out of this condition.

Step 7. Existence and sign of the solution.
P increases with λ, since its integrand does. For λ → −∞ it tends to 0, because P(λ) ≤ e^λ Γ(1−ν). For λ → +∞ it grows without bound, because the integrand is at least x^(−ν)/2 for x < λ. The ratio P(λ)/P(−λ) therefore rises continuously from 0 to infinity and takes the value C₋/C₊ once. Hence

    μ = λkT,  with λ fixed by ν and C₋/C₊.                              (10)

For C₊ = C₋ the solution is λ = 0. For C₊ > C₋ condition (9) demands P(λ) < P(−λ), so λ < 0. The chemical potential moves linearly in T, away from the side with the larger coefficient.

Step 8. Slope for small asymmetry.
Let δ = (C₊ − C₋)/(C₊ + C₋). To first order in λ, P(±λ) = P(0) ± λP′(0). Condition (9) then gives

    (C₊ − C₋) P(0) + (C₊ + C₋) λ P′(0) = 0.

Equation (3) with s = 1−ν gives P(0) = Γ(1−ν) η(1−ν). Differentiation under the integral gives P′(0) = M(−ν) = Γ(1−ν) η(−ν). To first order in δ,

    λ = −δ η(1−ν)/η(−ν).                                                (11)

Step 9. Response along the path of fixed density.
Differentiate (8) with respect to μ at fixed T, using ∂λ/∂μ = 1/kT:

    ∂n/∂μ = (kT)^(−ν) [C₊ P′(λ) + C₋ P′(−λ)].                           (12)

At λ = 0 this is (6). For unequal coefficients at fixed n = n₀, the value of λ from (9) must be inserted. The power T^(−ν) remains, while its coefficient is that of (12).

Step 10. Heat capacity.
Let U₀ be the energy at T = 0 and μ = 0. An electron at E > 0 and a hole at E < 0 each contribute |E|, so

    U − U₀ = (kT)^(2−ν) B,  B = C₊ R(λ) + C₋ R(−λ),
    R(λ) = ∫₀^∞ x^(1−ν)/(e^(x−λ) + 1) dx.

At fixed n = n₀ the number λ is constant, and so is B > 0. Differentiation with respect to T gives the heat capacity per site

    c = (2−ν) B k (kT)^(1−ν), proportional to T^(1−ν).                  (13)

For C₊ = C₋, λ = 0 and (3) gives R(0) = Γ(2−ν) η(2−ν), so that

    c = (C₊ + C₋) Γ(3−ν) η(2−ν) k (kT)^(1−ν).

PART (c). HEAT CAPACITY FOR THE LOGARITHM

Step 11. Position of μ.
The logarithmic g is even in E. At μ = 0 the electron and hole contributions to (1) cancel at every T, so μ = 0 keeps n = n₀.

Step 12. The integral.
At μ = 0, ∂f/∂T = (E/T)(−∂f/∂E). Therefore

    c = (1/T) ∫ E² g(E) (−∂f/∂E) dE
      = k²T g₀ [2M(2) ln(W/kT) − 2M′(2)].

From (4) and η(2) = π²/12, 2M(2) = π²/3. The logarithmic derivative of (4) is

    M′(2)/M(2) = Γ′(3)/Γ(3) + η′(2)/η(2).

The first term is 3/2 − γ. Equation (5) gives η′(2)/η(2) = ln 2 + ζ′(2)/ζ(2). Hence

    c = (π²/3) g₀ k²T [ln(W/kT) − b],                                   (14)
    b = 3/2 − γ + ln 2 + ζ′(2)/ζ(2) = 1.05.

PART (d). THE HALF-FILLED SQUARE LATTICE

Step 13. Band and filling.
Take one orbital per site and hopping amplitude −t between nearest neighbours, with t > 0. With p and q the components of the wave vector times the lattice constant, each between −π and π,

    E = −2t (cos p + cos q).

Shifting p and q by π reverses the sign of E, so g(E) = g(−E). At μ = 0, f(E) + f(−E) = 1, and half of the two states per site are occupied: n = 1. Since ∂n/∂μ > 0 by (2), no other μ gives n = 1. Half filling thus keeps μ = 0 at every temperature.

Step 14. Density of states.
Put u = (p+q)/2 and v = (p−q)/2. Then

    E = −4t cos u cos v.

The map from (u, v) to (p, q) covers the periodic square twice with uniform density. An average over p and q is therefore an average over independent u and v, each uniform on a full circle. The variable cos u has probability density 1/(π√(1−y²)) at the value y, and cos v has the same. With z = |E|/4t, the probability density of the product cos u cos v at ±z is

    ∫ dy / [π² |y| √(1−y²) √(1−z²/y²)]  over z < |y| < 1,

which equals (2/π²) Q(z), where

    Q(z) = ∫ from z to 1 of dy/√((1−y²)(y²−z²)).

A factor 2 for spin and a factor 1/(4t) for the change of variable to E give

    g(E) = Q(|E|/4t)/(π²t),  |E| < 4t.                                  (15)

The substitution y² = 1 − (1−z²) sin²φ turns Q(z) into the complete elliptic integral of the first kind with parameter m = 1−z².

Step 15. Behaviour at the band centre.
The substitution y → z/y leaves the integrand of Q, with its differential, unchanged and exchanges the ranges (z, √z) and (√z, 1). So Q is twice the integral from √z to 1. In that range z²/y² ≤ z, hence

    1/y ≤ 1/√(y²−z²) ≤ 1/(y√(1−z)).

The elementary integral of 1/(y√(1−y²)) from √z to 1 is ln[(1+√(1−z))/√z]. Therefore

    A(z) ≤ Q(z) ≤ A(z)/√(1−z),  A(z) = ln[(1+√(1−z))²/z].

As z → 0, A(z) − ln(4/z) → 0. The two bounds differ by A(z)[1/√(1−z) − 1], which also tends to 0. So Q(z) − ln(4/z) → 0, and near E = 0

    g(E) = g₀ ln(W/|E|) + r(E),  g₀ = 1/(π²t),  W = 16t,  r(E) → 0.     (16)

Step 16. The remainder at low temperature.
Define r(E) outside the band as well, as the difference between the true density, which is zero there, and the logarithmic form. Inside the band r is bounded. Outside, |r(E)| ≤ g₀(ln 4 + |E|/16t). For kT ≤ t, |r(kT x)| is thus bounded by a constant plus a constant times |x|. This bound is integrable with the weights w(x) and x²w(x). By dominated convergence, the averages of r(kT x) with both weights vanish as T → 0. Hence (7) gives ∂n/∂μ with an error that tends to zero, and (14) gives c/T in the same sense:

    ∂n/∂μ → [1/(π²t)] ln(32e^γ t/(πkT)),                                (17)
    c → (k²T/3t) [ln(16t/kT) − b].                                      (18)

Step 17. Numerical illustration.
Take a model lattice with an assumed hopping amplitude t = 0.4 eV at T = 300 K. Then kT = 25.9 meV and W = 16t = 6.40 eV. The prefactor is g₀ = 0.253 per eV and site, and the argument of the logarithm in (17) is 281. Hence

    ∂n/∂μ = 1.4279 electrons per eV and site.

Numerical integration of (2) with the full density (15) gives 1.4281 electrons per eV and site. The two values agree to within one part in a thousand. For the heat capacity at fixed n = 1, equation (18) gives

    c = 0.0962 k per site,

and integration with the full density gives 0.0963 k per site.

RESULT

With μ at a logarithmic singularity, ∂n/∂μ = g₀ ln(2e^γ W/(πkT)). With μ at a power-law singularity, ∂n/∂μ = (C₊ + C₋) Γ(1−ν) η(−ν) (kT)^(−ν). At fixed n = n₀ the power law gives c ∝ T^(1−ν), and unequal coefficients give μ = λkT with λ from (9). For the half-filled square lattice, g₀ = 1/(π²t) and W = 16t.